The exact-exchange potential on a nodal plane: from the energy minimum to benzene

Conventions

We seek the limit of the exchange potential far from a molecule, both in general directions and along a nodal surface of the highest occupied molecular orbital (HOMO), a surface on which that orbital is zero.

Formulas are in atomic units: energies in hartree (27.211 eV) and lengths in bohr (0.5292 Å). A potential is the potential energy of one electron. The position is 𝐫, and r is its distance from an origin inside the molecule. The molecule is finite and has closed shells, correlation is omitted, and orbital sums run over the occupied orbitals of one spin. The orbitals are real, orthonormal, bounded and exponentially decaying. They solve the Kohn–Sham equation

hφ_i = ε_i φ_i,   h = −½∇² + v_el + v_x.   (1)

Here v_el is the electrostatic potential of the nuclei and all electrons, which tends to zero at infinity. The exchange potential v_x is local: it multiplies an orbital by a number at each point.

Exact exchange means the Fock energy evaluated with these orbitals. For one spin it is

E_x = −½ Σ_ij ∫ φ_i φ_j V_ij d³r,
V_ij(𝐫) = ∫ φ_i(𝐫′) φ_j(𝐫′)/|𝐫 − 𝐫′| d³r′.   (2)

Its derivative is δE_x/δφ_i = 2Kφ_i, where the nonlocal exchange operator K acts on an occupied orbital as Kφ_i = −Σ_j V_ij φ_j. We write D = v_x − K for the difference between the local and the nonlocal operator.

Orbitals of equal energy form a level a, with density n_a = Σ φ_i² summed over its members. The density of one spin is n = Σ_a n_a. The weight of a level is w_a = n_a/n, so the weights add up to 1 at each point. The highest occupied level is called H.

Premise 1. Each occupied level is full. The members of a degenerate level are partners in one irreducible representation of the symmetry group of the molecule, and v_x has that symmetry.

By Schur's lemma, the matrix of D within a level is then a multiple of the unit matrix. Each level therefore has one constant,

C_a = ⟨φ_i| v_x − K |φ_i⟩ for any member φ_i of a.   (3)

Problem 1. The condition for the best local potential

The optimised potential is the local v_x whose orbitals minimise the total energy E, with exchange taken from (2). Find the condition that it satisfies.

Solution. Change the potential of one spin by a small δv. Apart from a rotation within its own level, which leaves E unchanged, first-order perturbation theory gives the change of an orbital as

δφ_i = −G_i δv φ_i,   G_i = Σ_p |φ_p⟩⟨φ_p|/(ε_p − ε_i).

This one sum runs over all states, occupied or empty and including the continuum, whose energy differs from ε_i.

The derivative of E with respect to φ_i is 2(−½∇² + v_el + K)φ_i, which equals 2(ε_i − D)φ_i. The term with ε_i drops out of δE because δφ_i is orthogonal to φ_i. Define the orbital shift ψ_i = −G_i Dφ_i. Since G_i is symmetric,

δE = −2 Σ_i ⟨δφ_i|Dφ_i⟩ = −2 ∫ δv Σ_i φ_i ψ_i d³r.

At the minimum this vanishes for every δv, so at each point

Σ_i φ_i ψ_i = 0.   (4)

Thus the shifts, taken together, leave the density unchanged to first order.

The product (h − ε_i)G_i removes from a function its part in the level a of φ_i. By Premise 1 that part of Dφ_i is C_a φ_i. The shift therefore obeys

(h − ε_i)ψ_i = −(v_x − K − C_a)φ_i.   (5)

Problem 2. The potential as a weighted average

Use (4) and (5) to write v_x in terms of the weights w_a and the constants C_a. Then fix the zero of energy.

Solution. Multiply (5) by φ_i. On the left, subtract ψ_i(h − ε_i)φ_i, which is zero by (1). The potential terms cancel and leave

φ_i(h − ε_i)ψ_i = −½ ∇·(φ_i∇ψ_i − ψ_i∇φ_i).

The gradient of (4) gives Σ_i φ_i∇ψ_i = −Σ_i ψ_i∇φ_i. Summing over the orbitals, we obtain

∇·Σ_i ψ_i∇φ_i = −n v_x + Σ_i φ_i Kφ_i + Σ_a n_a C_a.

Wherever n > 0 we may divide by n:

v_x = v_S + Σ_a w_a C_a + S,   (6)

v_S = −(1/n) Σ_ij φ_i φ_j V_ij,
S = −(1/n) ∇·Σ_i ψ_i∇φ_i.

The three parts are the Slater potential v_S, the weighted average of the level constants, and the shift term S. Dropping S from (6), while keeping (3) for the constants, defines the Krieger–Li–Iafrate (KLI) potential. Its equations contain no shifts, so they can be written down for a prescribed set of orthonormal orbitals.

Adding a number to v_x raises every ε_i and every C_a by that number and changes neither the orbitals nor their shifts. Because the weights add up to 1, equation (6) still holds, with or without S. We use this freedom to set

C_H = 0.   (7)

Problem 3. The tail of the Slater potential

Show that v_S approaches −1/r in every direction, including directions in which some of the orbitals vanish.

Solution. The function V_ij is the electrostatic potential of the charge distribution φ_i φ_j. By orthonormality its total charge is δ_ij, that is, 1 for i = j and 0 otherwise. Its multipole expansion therefore begins as

V_ij = δ_ij/r + O(1/r²).

Put c_i = φ_i/√n. These numbers depend on position, but Σ_i c_i² = 1, so none exceeds 1 in magnitude. Then

v_S = −Σ_ij c_i c_j V_ij = −1/r + O(1/r²).   (8)

The remainder is a finite sum of terms of order 1/r² with bounded coefficients. The argument makes no use of which c_i are zero, so (8) holds on a nodal surface as well as off it. The Slater potential thus contributes no constant at infinity.

Problem 4. The constant on a nodal surface

Follow a path to infinity on which n > 0, and adopt two more premises.

Premise 2. Along the path, each level density either vanishes identically or behaves at large r as a power of r times exp(−2κ_a r). Here κ_a = √(−2ε_a), with the zero of energy set by (7), so a deeper level decays faster.

Premise 3. Along the path, rS tends to zero. The KLI potential satisfies this by definition; for the optimised potential it is an assumption.

Find the limit of v_x.

Solution. Let M be the highest occupied level whose density does not vanish identically on the path. Levels above M have zero weight there. A level a below M has

w_a ≤ n_a/n_M ∝ (a power of r) × exp[−2(κ_a − κ_M)r],

which tends to zero exponentially. Since the weights add up to 1, w_M tends to 1, and the weighted average in (6) tends to C_M. Equation (8) and Premise 3 supply the other two terms:

v_x = C_M − 1/r + o(1/r),

where o(1/r) is a remainder that falls faster than 1/r. There are two cases.

If the HOMO density does not vanish identically on the path, M is H, and (7) gives

v_x → −1/r.   (9)

If the path lies in a nodal surface common to all members of H, then M is a deeper level, and

v_x → C − 1/r,   C = ⟨φ_M| v_x − K |φ_M⟩,   (10)

where φ_M is any member of that level. This is the nodal-surface constant. Although it appears at infinity, it is an integral over the orbital φ_M, and so it is fixed in the region where that orbital has its weight.

With any other zero of energy, the two limits are C_H and C_M, and their difference is still C. If C is not zero, no choice of zero makes v_x vanish in all directions. Because v_el tends to zero, the same holds for the full potential in (1): a vacuum level read along the nodal surface differs by C from one read along a path of the first kind.

Problem 5. A formula for the constant

Equation (10) contains v_x, which itself contains C. Solve this self-consistency for the KLI potential of a system with two occupied levels, H and M.

Solution. Define the exchange potential of a level by

n_a u_a = Σ_i φ_i Kφ_i, summed over the members of a.

Then v_S = w_M u_M + w_H u_H. With S dropped and C_H = 0, equation (6) becomes

v_x = w_M (u_M + C) + w_H u_H.   (11)

Sum (3) over the members of M. Since ∫ n_M d³r is their number, the result can be written as

∫ n_M (v_x − u_M − C) d³r = 0.

From (11) and w_M = 1 − w_H, the bracket equals w_H (u_H − u_M − C). Introduce the overlap density Q = n_M n_H/n and solve for C:

C = ∫ Q (u_H − u_M) d³r / ∫ Q d³r.   (12)

The condition for H holds as well. Equation (11) gives n_H (v_x − u_H) = −Q (u_H − u_M − C), whose integral vanishes by (12), in agreement with (7).

Since Q is nowhere negative, C is a weighted mean of u_H − u_M over the region that the two levels share. It is positive when, on that average, exchange lowers the potential more for M than for H.

Problem 6. The molecular plane of benzene

Represent benzene by an assumed model: a regular hexagon in the plane z = 0, centred on the origin, with sites j = 0, …, 5 at the azimuths πj/3 from the x axis. Orbitals even under z → −z are called σ, and odd ones π. Each site carries one odd orbital of energy E₀. Neighbouring sites are coupled by a matrix element −t with t > 0, and overlap between sites is omitted. Assume three π electrons per spin, with all occupied σ levels below the highest occupied π level. Which level sets the limit in the molecular plane?

Solution. By the sixfold symmetry, the π states have site amplitudes exp(iπmj/3). Adding the contributions of the two neighbours gives the energies

E_m = E₀ − 2t cos(πm/3).

These are E₀ − 2t for m = 0, E₀ − t for m = ±1, E₀ + t for m = ±2, and E₀ + 2t for m = 3. Three electrons per spin fill m = 0 and m = ±1. The level H is therefore a pair, with real amplitudes cos(πj/3) and sin(πj/3).

The first member is odd under x → −x and vanishes on the plane x = 0. The second is odd under y → −y and vanishes on y = 0. Equation (10) needs a zero of the summed density n_H, and these two reflections force that on their common line, the ring axis. We leave the axis out of what follows.

Both members are also odd under z → −z, so both vanish on the entire molecular plane. So does the m = 0 orbital, which therefore cannot be M, whatever its place in the order of levels. Along a ray in the plane, M is the highest occupied σ level that does not vanish on that ray. Under Premises 1 to 3,

v_x → ⟨φ_σ| v_x − K |φ_σ⟩ − 1/r in the molecular plane,

with φ_σ a member of that level, while v_x → −1/r along rays on which the π pair does not vanish.

Problem 7. Model orbitals for the ring

To evaluate the constant, reduce the ring to two levels with assumed orbitals, all centred on the origin. For H take xz and yz times exp(−κ_H r), which have the reflection properties found in Problem 6. For M take an assumed σ pair, x² − y² and xy times exp(−κ_M r). Assume the energies ε_H = −9 eV and ε_M = −12 eV. Find the weights and the level potentials u_M and u_H.

Solution. The decay constants are κ_H = 0.813 and κ_M = 0.939 per bohr. The four orbitals are orthogonal through their angular factors. Their normalised radial factors are

R_a = N_a r² exp(−κ_a r),   N_a² = (2κ_a)⁷/6!.

Let θ be the angle from the ring axis and μ = cos θ = z/r, so that the molecular plane is μ = 0. The level densities are

n_M = (15/(16π)) R_M² (1 − μ²)²,
n_H = (15/(4π)) R_H² μ²(1 − μ²).

At fixed μ each is a constant times r⁴ exp(−2κ_a r), so they satisfy Premise 2 along every ray from the origin. The weight of the σ pair is

w_M = (1 − μ²)/(1 − μ² + 4ρ²μ²),   (13)

ρ = R_H/R_M = (κ_H/κ_M)^(7/2) exp[(κ_M − κ_H)r].

For the level potentials, use the Legendre expansion

1/|𝐫 − 𝐫′| = Σ_k (r_<^k/r_>^(k+1)) P_k(cos χ),

where χ is the angle between the two positions, and r_< and r_> are the smaller and the larger of r and r′. A product of two of our angular factors contains the ranks k = 0, 2 and 4. The radial integrals for two levels a and b are

y_k = ∫ R_a(r′) R_b(r′) (r_<^k/r_>^(k+1)) r′² dr′
    = (N_a N_b/β⁶) [γ(k + 7, βr)/(βr)^(k+1) + (βr)^k Γ(6 − k, βr)].

Here β = κ_a + κ_b, and γ and Γ are the lower and upper incomplete gamma functions, which come from r′ < r and r′ > r respectively.

Next, multiply the angular factor of an orbital at the two directions and sum over the pair. With Δ the difference in azimuth, this gives

T_M = (15/(16π)) sin²θ sin²θ′ cos 2Δ,
T_H = (15/(4π)) sin θ cos θ sin θ′ cos θ′ cos Δ.

The definition of u_a now reads

n_a u_a = −Σ_b R_a R_b Σ_k y_k ∫ T_a T_b P_k(cos χ) dΩ′.

Insert cos χ = cos θ cos θ′ + sin θ sin θ′ cos Δ. The integrands are polynomials in sines and cosines. Integrating them and dividing by n_a gives

u_M = −A_M − 4ρμ² B,
u_H = −A_H − (1 − μ²) B/ρ,   (14)

with

A_M = y₀ + (1 − 3μ²) y₂/7 + (19 − 50μ² + 35μ⁴) y₄/84, for a = b = M,

A_H = y₀ + y₂/7 + [35μ²(1 − μ²) − 4] y₄/21, for a = b = H,

B = 3y₂/14 + 5(5 − 7μ²) y₄/84, for a = M and b = H.

The terms A_M and A_H describe exchange within each pair, and B describes exchange between the pairs.

Problem 8. The ridge along the benzene plane

For the model of Problem 7, compute C and follow the KLI potential outwards, in the plane and off it. How far from the plane does the constant extend?

Solution. Insert (13) and (14) into (12), with Q = n_H w_M and d³r = 2πr² dr dμ. Integration over μ from −1 to 1, followed by numerical integration over r, gives

∫ Q d³r = 0.609,
∫ Q (u_H − u_M) d³r = 0.00748 hartree.

Their ratio is

C = 0.0123 hartree = 0.334 eV.

The constant is positive, so the term C w_M in (11) forms a ridge along the molecular plane.

At large r, and up to exponentially small terms, the radial integrals within one level are y₀ = 1/r and y₂ = ⟨r²⟩/r³, with the mean square radius ⟨r²⟩ = 14/κ_a². The integral y₄ is of order 1/r⁵.

In the plane, μ = 0 and w_M = 1 at every radius. Equations (11) and (14) reduce to v_x = C − A_M, so

v_x = C − 1/r − 2/(κ_M² r³) + O(1/r⁵).

At a fixed direction with 0 < |μ| < 1, the ratio ρ grows exponentially. Then w_M, w_M u_M and B/ρ all die out exponentially, and −A_H remains:

v_x = −1/r − 2/(κ_H² r³) + O(1/r⁵).

These are (10) and (9), each with its next term.

By (13), the ridge term C w_M has fallen to half its height where 1 − μ² = 4ρ²μ². The distance from the plane at that point is

z½ = r/√(1 + 4ρ²).   (15)

The following rows give v_x + 1/r, the potential with its Coulomb tail removed, in the plane and on the ray z = r/2, together with the half-width (15).

r = 5 Å: in the plane 0.229 eV; on the ray −0.158 eV; z½ = 1.22 Å

r = 10 Å: in the plane 0.324 eV; on the ray −0.0110 eV; z½ = 0.765 Å

r = 20 Å: in the plane 0.333 eV; on the ray −0.00155 eV; z½ = 0.142 Å

r = 40 Å: in the plane 0.334 eV; on the ray −1.92 × 10⁻⁴ eV; z½ = 0.00245 Å

At large r the half-width approaches r/(2ρ). The ridge keeps its height C while it narrows as r exp[−(κ_M − κ_H)r], with a decay length 1/(κ_M − κ_H) = 4.21 Å. A path parallel to the plane at any fixed nonzero height therefore ends up outside the ridge, and the potential along it tends to zero.

For this two-level model of benzene, with its assumed orbitals and energies, the KLI potential tends to 0.334 eV in the molecular plane and to zero on the rays off the plane and the axis. The HOMO level, assumed to lie 9 eV below the off-plane limit, lies 9.33 eV below the in-plane limit. The difference is the expectation value of v_x − K in the σ pair, the highest occupied level that does not vanish in the plane.